# Arc after a whisker fuses: a wrong choice of root and its repair

## 1. Circuit and premises

A cadmium whisker bridges a battery string of voltage $V_s$ = 100 V and source resistance $R$ = 2 Ω. The whisker fuses at $t=0$ and leaves a short gap filled with metal vapour. Wanted: the least supply voltage that can sustain an arc, and the current and power of the arc that persists. The first attempt, in Section 2, is **wrong**; Section 5 mends it.

Premises:

- An arc ignites at $t=0$. The gap length stays fixed, and the arc voltage follows the current without delay. For all $I>0$,

$$V_a(I)=V_0+\frac{P_0}{I}. \tag{1}$$

- The constants are assumed: $V_0$ = 12 V and $P_0$ = 20 W. They define a model arc. All results below belong to this model and are not data on cadmium.
- The loop has an assumed series inductance $L$ = 10 µH. There is no capacitance across the gap. $V_s$, $R$ and $L$ are constant.
- Just before it opens, the whisker has an assumed resistance $R_w$ = 50 Ω and carries the settled current $I_w=V_s/(R+R_w)$. The inductance keeps the current continuous, so the arc starts at $I_w$.
- If the current reaches zero, the arc is out and does not restrike.

Conventions: $I$ is positive in the direction in which the battery drives it, and $V_a$ is the voltage drop in that direction. A steady state is *stable* if every sufficiently small deviation of the current decays.

Kirchhoff's voltage law gives

$$L\frac{dI}{dt}=V_s-G(I),\qquad G(I)=V_0+RI+\frac{P_0}{I}. \tag{2}$$

$G(I)$ is the supply voltage needed to hold the current $I$ steady. The power delivered to the gap is

$$P_a=V_aI=V_0I+P_0. \tag{3}$$

## 2. The wrong attempt

**The answer reached in this section is wrong.** One of its four lines is faulty.

**Line 1.** In a steady state the load line $V_s-RI$ meets the arc curve (1). With $U=V_s-V_0$,

$$RI^2-UI+P_0=0. \tag{4}$$

**Line 2.** For $U\ge 2\sqrt{P_0R}$ there are positive roots

$$I_\pm=\frac{U\pm D}{2R},\qquad D=\sqrt{U^2-4P_0R}. \tag{5}$$

Here $U$ = 88 V and $D$ = 87.1 V, so $I_-$ = 0.228 A and $I_+$ = 43.8 A.

**Line 3.** "Below the first intersection the battery drives the current up. Above it the resistor pulls the current down. The lower intersection $I_-$ is therefore the stable arc."

**Line 4.** Insert $I_-$ in (1) and (3).

**Wrong answer:** the arc settles at 0.228 A, holds 99.5 V of the battery's 100 V, and dissipates 22.7 W.

## 3. The symptom

Substitution does not expose the error. Both roots satisfy the loop equation, and both satisfy the power balance $V_sI=RI^2+P_a$, which is (4) rearranged. A test has to disturb the state.

**Raise the supply.** At 120 V the lower root is 0.186 A, less than the 0.228 A found at 100 V. The supposed arc draws less current from a stronger battery. Differentiating (5) shows that this holds along the whole lower branch, wherever $D>0$:

$$\frac{\partial I_-}{\partial V_s}=-\frac{I_-}{D}<0,\qquad \frac{\partial I_-}{\partial R}=\frac{I_-^2}{D}>0. \tag{6}$$

By the second relation, adding resistance would increase the current. Also, $I_-=2P_0/(U+D)$, so the current would tend to zero as $V_s\to\infty$.

**Compare with the dynamics.** Let the circuit sit at $I_-$, and step the supply up by a small $\Delta V>0$.

- The current is continuous, so $G(I)$ is unchanged at the instant of the step.
- Equation (2) then gives $dI/dt=\Delta V/L>0$. The current starts to rise.
- By (6), the new lower root lies *below* the old one.

The current moves away from the state that is supposed to attract it. This contradicts the claim of stability.

## 4. The faulty line

Lines 1 and 2 are correct, and Line 4 evaluates what it is given. The fault is **Line 3**: it asserts the direction in which the current moves without taking the sign of $V_s-G(I)$.

Evaluate that voltage on either side of $I_-$:

| Current | Claim of Line 3 | $V_s-G(I)$ in V | Motion from (2) |
|---|---|---|---|
| $I_-/2$ | rises | −87.3 | falls |
| $2I_-$ | falls | 43.3 | rises |

Both claims are reversed. Line 3 describes a crossing at which $G$ increases with current. The slope of $G$ has two parts:

$$G'(I)=R-\frac{P_0}{I^2}. \tag{7}$$

The second part is the differential resistance of the arc, $dV_a/dI$. At $I_-$ it is −383 Ω, against a source resistance of 2 Ω. A small rise in current lowers the arc voltage by more than it raises the drop across $R$. The surplus appears across the inductance and raises the current further.

**Mended line:** the stable arc is the intersection at which $R+dV_a/dI>0$.

## 5. The mended derivation

### Existence

Complete the square in (2):

$$G(I)=V_0+2\sqrt{P_0R}+\left(\sqrt{RI}-\sqrt{\frac{P_0}{I}}\right)^2. \tag{8}$$

The square vanishes at $I_c=\sqrt{P_0/R}$ and grows without bound as $I\to0$ and as $I\to\infty$. Hence $G(I)=V_s$ has a positive solution if and only if

$$\boxed{V_s\ge V_{\min}=V_0+2\sqrt{P_0R}} \tag{9}$$

In the model, $V_{\min}$ = 24.6 V and $I_c$ = 3.16 A. The string at 100 V is above the limit.

Below the limit, (2) and (8) give $L\,dI/dt\le-(V_{\min}-V_s)<0$. An arc that starts at any current $I_0$ is then out within a time $LI_0/(V_{\min}-V_s)$.

### Direction of motion

Take $V_s>V_{\min}$. The roots (5) obey

$$I_++I_-=\frac{U}{R},\qquad I_+I_-=\frac{P_0}{R}=I_c^2,\qquad I_+-I_-=\frac{D}{R}. \tag{10}$$

The product shows that $I_-<I_c<I_+$. With the sum and the product, (2) factorises:

$$L\frac{dI}{dt}=-\frac{R\,(I-I_-)(I-I_+)}{I}. \tag{11}$$

| Starting current | Sign of $dI/dt$ | Outcome |
|---|---|---|
| $0<I_0<I_-$ | negative | arc goes out |
| $I_-<I_0<I_+$ | positive | current rises to $I_+$ |
| $I_0>I_+$ | negative | current falls to $I_+$ |

So $I_-$ is the threshold between extinction and a lasting arc.

At $V_s=V_{\min}$ the roots merge, and the right side of (11) becomes $-R(I-I_c)^2/I$. A current above $I_c$ falls towards it; a current below $I_c$ falls to zero. The steady state at the limit exists but is not stable.

### Linear stability

Put $I=I_\pm+\delta I$ in (2). To first order, $L\,d(\delta I)/dt=-G'(I_\pm)\,\delta I$. From (7) and (10),

$$G'(I_\pm)=R\left(1-\frac{I_\mp}{I_\pm}\right)=\pm\frac{D}{I_\pm}.$$

Therefore $\delta I\propto e^{\lambda t}$, with

$$\lambda_+=-\frac{D}{LI_+}<0,\qquad \lambda_-=+\frac{D}{LI_-}>0. \tag{12}$$

**The higher-current solution is stable and the lower one is unstable**, for every $L>0$. The inductance sets the time scale and leaves the signs unchanged. In the model, a deviation from $I_+$ decays with a time constant of 5.03 µs. A deviation from $I_-$ grows by a factor $e$ in 26.2 ns.

Differentiating $G(I_\pm)=V_s$ links this result to the symptom:

$$\frac{\partial I_\pm}{\partial V_s}=\frac{1}{G'(I_\pm)}=-\frac{1}{L\lambda_\pm}. \tag{13}$$

In this circuit, a steady current that falls with rising supply voltage is equivalent to a positive growth rate.

### Time course

Separate the variables in (11) and use partial fractions:

$$dt=\frac{L}{D}\left(\frac{I_-}{I-I_-}-\frac{I_+}{I-I_+}\right)dI.$$

The time taken from $I_0$ to $I$ is

$$t=\frac{L}{D}\left[I_-\ln\frac{I-I_-}{I_0-I_-}-I_+\ln\frac{I-I_+}{I_0-I_+}\right]. \tag{14}$$

Both arguments of the logarithms are positive, because the current does not cross a root. Apply (14) to two starts next to the supposed arc, with a fractional offset $\epsilon$ = 0.01:

- From $I_0=(1-\epsilon)I_-$, the current reaches zero after 94.8 ns.
- From $I_0=(1+\epsilon)I_-$, it reaches $(1-\epsilon)I_+$ after 23.4 µs.

Neither start returns to $I_-$.

### The state reached after fusing

The whisker hands over $I_w$ = 1.92 A, which lies between $I_-$ and $I_+$. The current therefore rises, and by (14) it reaches $(1-\epsilon)I_+$ after 23.0 µs.

For a general whisker resistance, the condition $I_w>I_-$ for reaching the stable arc reads

$$R_w<\frac{V_s}{I_-}-R. \tag{15}$$

At 100 V the bound is 436 Ω.

Condition (9) is thus necessary for a lasting arc, but the starting current matters too. At 30 V, which is above $V_{\min}$, the same whisker hands over 0.577 A. This is below the threshold $I_-$ = 1.30 A at that voltage, and the arc goes out.

**Correct answer for the model at 100 V:** the arc settles at 43.8 A, holds 12.5 V, and dissipates 545 W.

## 6. Size of the error

For the string at 100 V and 2 Ω, with the assumed arc constants:

| Quantity | Wrong, at $I_-$ | Correct, at $I_+$ | Correct / wrong |
|---|---|---|---|
| Current in A | 0.228 | 43.8 | 192 |
| Arc voltage in V | 99.5 | 12.5 | 0.125 |
| Arc power $P_a$ in W | 22.7 | 545 | 24.0 |
| Loss $RI^2$ in W | 0.104 | 3830 | 3.67 × 10⁴ |
| Battery power $V_sI$ in W | 22.8 | 4380 | 192 |

The slip underestimates the current by a factor of 192 and the power in the gap by a factor of 24.0. The second factor is smaller because the term $P_0$ in (3) is common to both roots.

The slip also misplaces the heat. It puts 99.5 % of the battery power in the gap. In the stable state the gap takes 12.5 %, and the source resistance takes the rest.

For a general supply, define $x=(V_s-V_0)/(2\sqrt{P_0R})\ge1$. Then (5) becomes $I_\pm=I_c\,(x\pm\sqrt{x^2-1})$. The two brackets have product 1, so the error factor in the current is

$$\frac{I_+}{I_-}=\left(x+\sqrt{x^2-1}\right)^2. \tag{16}$$

It equals 1 at the limit and increases with $x$. The string at 100 V has $x$ = 6.96.

| $V_s$ in V | $I_-$ in A | $I_+$ in A | $I_+/I_-$ |
|---|---|---|---|
| 24.6 (the limit) | 3.16 | 3.16 | 1 |
| 30 | 1.30 | 7.70 | 5.93 |
| 50 | 0.542 | 18.5 | 34.1 |
| 100 | 0.228 | 43.8 | 192 |
| 120 | 0.186 | 53.8 | 290 |

The minimum supply voltage, 24.6 V, is untouched by the slip, because the two roots coincide there. At every higher supply voltage the wrong attempt reports the extinction threshold $I_-$ in place of the stable arc current $I_+$.